\section*{Peak Cohesive Traction in Rigid Cleavage and the Cracking of AlN Films}

\section{A factor of forty-three}

An AlN film on thick silicon, cooled from growth at 1350 K to 300 K, carries a tensile stress of about 0.71 GPa in the example below. Pulling apart a flawless crystal plane of the same film takes a peak traction of about 31 GPa, which is 43 times more. Yet such films crack. Two questions follow: where does the 31 GPa come from, and what bridges the factor of 43?

The plane considered is the nonpolar prismatic $m$ plane, which stands perpendicular to the surface of a film grown along the $c$ axis. The in-plane film stress therefore pulls it open. The crystal is divided at this plane into two halves that move apart as rigid blocks, with no relaxation of atoms. The opening $d$ is measured from equilibrium, $E(d)$ is the energy per area of the plane, and the traction $t=dE/dd$ is positive when the halves attract. Each new face costs an unrelaxed surface energy $g$, so complete separation costs $2g$. If the two faces differ but are both neutral, $2g$ is to be replaced by $g_1+g_2$. A polar plane is a different case: a rigid cut leaves charged faces that attract with a traction that does not decay with opening until the charge is compensated, and the curves below do not describe it.

Rough typical inputs are $g=2.5$ J/m$^2$ and a decay length $l=0.06$ nm. A convenient identity is $1\ \mathrm{GPa\,nm}=1\ \mathrm{J/m^2}$.

\section{Simplest case: a spring that snaps}

Let the bonds across the plane act as a linear spring of stiffness $K$ per area, up to an opening $d_b$ where they break. The work done must equal the cost of the faces:
\begin{equation}
\tfrac12 K d_b^2=2g ,\qquad t_{\max}=Kd_b=\sqrt{4gK}.
\end{equation}
This already shows the ingredients of a strength: an energy and a stiffness. Its defect is the sudden break. Real bonds weaken gradually, and the same work is then spread over a longer opening at a lower traction.

\section{Gradual loss of bonding}

Multiply the linear force by an exponential loss of bonding:
\begin{equation}
t(d)=K d\,e^{-d/l}. \label{trac}
\end{equation}
This is an assumption about the shape of the force. It is equivalent to the universal binding-energy curve, as integration by parts shows:
\begin{align}
E(d)&=K\int_0^d u\,e^{-u/l}\,du\nonumber\\
&=K\Big[-l\,u\,e^{-u/l}\Big]_0^d+Kl\int_0^d e^{-u/l}\,du\nonumber\\
&=-Kl\,d\,e^{-d/l}+Kl^2\left(1-e^{-d/l}\right)\nonumber\\
&=Kl^2\left[1-\left(1+\frac dl\right)e^{-d/l}\right].
\end{align}
For $d\to\infty$ the bracket tends to 1, and the energy must tend to $2g$. Hence
\begin{equation}
Kl^2=2g,\qquad E(d)=2g\left[1-\left(1+\frac dl\right)e^{-d/l}\right]. \label{uber}
\end{equation}
The word universal refers to the use of one scaled shape for many materials. It is an empirical approximation, and an attraction with a power-law tail lies outside it.

The opposite limit checks the stiffness. With $x=d/l$ small, $(1+x)e^{-x}=1-x^2/2+x^3/3-\dots$, so $E\approx g\,d^2/l^2=\tfrac12Kd^2$, as for the spring.

To find the peak, differentiate (\ref{trac}) with $K=2g/l^2$:
\begin{equation}
\frac{dt}{dd}=\frac{2g}{l^2}\left(1-\frac dl\right)e^{-d/l}. \label{slope}
\end{equation}
The derivative is positive for $d<l$ and negative for $d>l$. The traction thus has a single maximum, at $d=l$, with the value
\begin{equation}
t_p=\frac{2g}{l^2}\,l\,e^{-1}=\frac{2g}{e\,l}. \label{peak}
\end{equation}
For the example,
\begin{equation}
t_p=\frac{5\ \mathrm{J/m^2}}{2.718\times0.06\ \mathrm{nm}}=30.7\ \mathrm{GPa}.
\end{equation}
A numerical search for the steepest point of $E(d)$, using energy differences alone, gives the same traction at an opening of 0.06 nm.

The factor 2 counts the two faces. If $g$ denoted the whole work of separation, the peak would be $g/(el)$. The snapping spring with the same $K=2g/l^2$ would give $\sqrt{4gK}=\sqrt2\,(2g/l)$, larger than (\ref{peak}) by $\sqrt2\,e\approx3.8$. Gradual weakening accounts for that reduction.

At the peak the energy spent is $E(l)=2g(1-2/e)$, or 26\% of $2g$. Most of the work of separation is done after the maximum traction has been passed.

\section{What fixes the decay length?}

The relation $l^2=2g/K$ suggests obtaining $l$ from elastic data. Consider equally spaced planes, a distance $s$ apart, with a spring $K_n$ per area between $n$th neighbours. A rigid cut is crossed by $n$ pairs of order $n$, and each pair is stretched by $d$:
\begin{equation}
\tfrac12Kd^2=\tfrac12\sum_n nK_n d^2
\quad\Rightarrow\quad K=\sum_n nK_n .
\end{equation}
Under a uniform strain $\varepsilon$, an $n$th-neighbour pair is stretched by $ns\varepsilon$, and there is one such pair per plane. The energy per plane equals $\tfrac12C\varepsilon^2s$, where $C$ is the elastic constant for uniaxial strain:
\begin{equation}
\tfrac12 C\varepsilon^2 s=\tfrac12\sum_nK_n(ns\varepsilon)^2
\quad\Rightarrow\quad C=s\sum_n n^2K_n .
\end{equation}
If nearest planes alone interact, $Ks=C$ and $l=\sqrt{2gs/C}$. With a second-neighbour spring one tenth of the first, $Ks/C=1.2/1.4=0.857$. In this chain of equally spaced planes the elastic constant overstates the stiffness of a rigid cut.

For the AlN inputs, $K=5/0.06^2=1389$ GPa/nm. The repeat spacing along the $m$ direction is $s=0.269$ nm, so $Ks=374$ GPa, against $C=408$ GPa from the isotropic constants used below. Setting $Ks=C$ would shorten $l$ and raise $t_p$ by about 4\%. This near match fixes only the order of $l$. The $m$-plane repeat contains two gaps, of widths $s/3$ and $2s/3$. If they act as nearest-layer springs in series, $s/C=1/K_a+1/K_b$, so each has $Ks>C$, the opposite of the chain above. Two equal springs would give $Ks=2C$, $l=0.041$ nm and $t_p=45$ GPa. The value $l=0.06$ nm, and with it the 31 GPa and the factor of 43, may therefore be off by tens of per cent.

\section{Another shape, same energy and stiffness}

How much of (\ref{peak}) depends on the assumed curve? Keep $2g$ and $K=2g/l^2$ fixed and change the shape.

A Morse curve $E=2g(1-e^{-d/m})^2$ starts as $2g\,d^2/m^2$, so its stiffness is $4g/m^2$. Equality with $2g/l^2$ requires $m=\sqrt2\,l$. Writing $q=e^{-d/m}$,
\begin{equation}
t=\frac{4g}{m}\,q(1-q)\le\frac gm=\frac{2g}{2\sqrt2\,l}=29.5\ \mathrm{GPa},
\end{equation}
because $q(1-q)$ has its maximum $1/4$ at $q=1/2$. This is 4\% below $t_p$.

A sine law $t=t_0\sin(\pi d/L)$ that ends at $d=L$ has work $2t_0L/\pi=2g$, hence $t_0=\pi g/L$. Its initial stiffness is $\pi t_0/L=\pi^2g/L^2$. Equating this to $2g/l^2$ gives $L=\pi l/\sqrt2$ and
\begin{equation}
t_0=\frac{\sqrt2\,g}{l}=58.9\ \mathrm{GPa},
\end{equation}
which is 1.9 times $t_p$. The sine law has no tail, so it must do the same work over a shorter range. Surface energy and stiffness fix the scale $2g/l$; the numerical factor belongs to the shape. None of these shapes comes near to removing a factor of 43.

\section{Adding an elastic body}

The halves of a real crystal stretch. Place a linear elastic body of length $H$, with constant $C$, in series with the cleavage plane. Force balance makes the traction common to both, so the peak $t_p$ is unchanged. The total extension is
\begin{equation}
D=d+\frac{H}{C}\,t(d),\qquad \frac{dD}{dd}=1+\frac HC\frac{dt}{dd}.
\end{equation}
If $dD/dd$ becomes negative, the opening cannot follow a slowly increasing $D$ continuously, and it jumps. The steepest fall of $t$ lies where its second derivative vanishes:
\begin{equation}
\frac{d^2t}{dd^2}=\frac{2g}{l^3}\left(\frac dl-2\right)e^{-d/l}=0
\ \Rightarrow\ d=2l,\quad \frac{dt}{dd}\Big|_{2l}=-\frac{2g}{e^2l^2}.
\end{equation}
A jump therefore occurs when
\begin{equation}
H>\frac{e^2Cl^2}{2g}=\frac{7.39\times408\times0.0036}{5}\ \mathrm{nm}=2.2\ \mathrm{nm}.
\end{equation}
With a shorter linear body the whole curve can be traced. With a longer one the part of the curve around $2l$ is skipped. The 2.2 nm holds only for a body that keeps its stiffness $C$ up to $t_p$. If the body consists of $n$ further planes obeying the same curve, they too are at their peak, where $t\approx t_p[1-(d/l-1)^2/2]$. As one plane opens beyond $l$, each of the others closes by about the same amount, so $dD/dd\approx1-n$. The jump then starts at the peak itself, already for $n=2$, a body about 0.5 nm long. The instability needs $dt/dd<0$, hence $d>l$, so the peak is still passed first.

\section{The stress that cooling supplies}

On cooling by $\Delta T=1050$ K the film would shrink more than silicon. With an assumed mean expansion difference $\Delta\alpha=1.5\times10^{-6}$ K$^{-1}$, and a substrate thick enough to impose its own length, the film is stretched by $\varepsilon=\Delta\alpha\,\Delta T=1.575\times10^{-3}$ in both in-plane directions. The top surface is free, so the normal stress vanishes. For Young modulus $Y$ and Poisson ratio $\nu$, Hooke's law gives
\begin{equation}
\varepsilon=\frac{\sigma-\nu\sigma}{Y}\quad\Rightarrow\quad
\sigma=\frac{Y\varepsilon}{1-\nu}.
\end{equation}
With $Y=340$ GPa and $\nu=0.25$, $\sigma=453.3\times0.001575=0.714$ GPa. The film is taken to be free of stress at the growth temperature.

The opening of a perfect plane under this stress follows from $t(d)=\sigma$. Dividing by $t_p$,
\begin{equation}
x\,e^{1-x}=\frac{\sigma}{t_p}
\ \Rightarrow\ (-x)e^{-x}=-\frac{\sigma}{e\,t_p}
\ \Rightarrow\ x=-W_0\!\left(-\frac{\sigma}{e\,t_p}\right),
\end{equation}
where $W_0$ is the branch of the Lambert function, the inverse of $we^w$, that vanishes at zero. It gives $x\to1$ as $\sigma\to t_p$, as it should. Here $d=xl=0.52$ pm, less than 1\% of $l$. A flawless plane hardly notices the thermal stress.

\section{A flaw bridges the factor}

Now let the plane contain a crack $|x|<a$, $y=0$ (from here $x,y$ are coordinates), in an infinite isotropic body in plane strain under remote tension $\sigma$. With $z=x+iy$, define
\begin{equation}
F=\sigma\sqrt{z^2-a^2},\qquad Z=\frac{dF}{dz}=\frac{\sigma z}{\sqrt{z^2-a^2}},
\end{equation}
with the root cut along the crack and behaving as $z$ far away. For $y>0$, and with shear modulus $\mu=Y/[2(1+\nu)]$, try the displacements
\begin{align}
2\mu u&=(1-2\nu)\,\mathrm{Re}F-y\,\mathrm{Im}Z,\nonumber\\
2\mu v&=2(1-\nu)\,\mathrm{Im}F-y\,\mathrm{Re}Z.
\end{align}
For an analytic function, $\partial_y\mathrm{Re}F=-\mathrm{Im}F'$ and $\partial_y\mathrm{Im}F=\mathrm{Re}F'$. The strains are then
\begin{align}
2\mu\varepsilon_{xx}&=(1-2\nu)\mathrm{Re}Z-y\,\mathrm{Im}Z',\nonumber\\
2\mu\varepsilon_{yy}&=(1-2\nu)\mathrm{Re}Z+y\,\mathrm{Im}Z',\nonumber\\
2\mu(\partial_yu+\partial_xv)&=-2y\,\mathrm{Re}Z'.
\end{align}
Hooke's law adds $\lambda(\varepsilon_{xx}+\varepsilon_{yy})$ to each normal stress, with $\lambda=2\mu\nu/(1-2\nu)$. This term equals $2\nu\,\mathrm{Re}Z$, so
\begin{equation}
\sigma_{xx}=\mathrm{Re}Z-y\,\mathrm{Im}Z',\quad
\sigma_{yy}=\mathrm{Re}Z+y\,\mathrm{Im}Z',\quad
\sigma_{xy}=-y\,\mathrm{Re}Z'.
\end{equation}
Equilibrium holds:
\begin{align}
\partial_x\sigma_{xx}+\partial_y\sigma_{xy}&=\mathrm{Re}Z'-y\,\mathrm{Im}Z''-\mathrm{Re}Z'+y\,\mathrm{Im}Z''=0,\nonumber\\
\partial_x\sigma_{xy}+\partial_y\sigma_{yy}&=-y\,\mathrm{Re}Z''-\mathrm{Im}Z'+\mathrm{Im}Z'+y\,\mathrm{Re}Z''=0.
\end{align}
On the crack, $F=i\sigma\sqrt{a^2-x^2}$ and $Z$ is imaginary, so the faces carry no traction. Ahead of it $F$ is real, so $v=\sigma_{xy}=0$ and the lower half is the mirror image. Far away $Z\to\sigma$. The remote stress parallel to the crack puts no traction on its faces and does not change the opening.

The opening is twice $v$ on the upper face:
\begin{equation}
\delta(x)=\frac{2(1-\nu)}{\mu}\,\sigma\sqrt{a^2-x^2}
=\frac{4\sigma}{Y'}\sqrt{a^2-x^2},\qquad Y'=\frac{Y}{1-\nu^2}.
\end{equation}
Closing the crack reversibly requires face tractions that grow linearly from 0 to $\sigma$ as the gap shrinks to zero. Their work is the energy, per unit length of crack front, that the body and its loading release when the crack forms:
\begin{equation}
U=\frac12\int_{-a}^{a}\sigma\delta\,dx
=\frac{2\sigma^2}{Y'}\,\frac{\pi a^2}{2}=\frac{\pi\sigma^2a^2}{Y'}.
\end{equation}
Two faces of length $2a$ cost $4ga$. The balance $4ga-U$ first rises with $a$, then falls. Its maximum is at
\begin{equation}
4g=\frac{2\pi\sigma^2a_c}{Y'}\quad\Rightarrow\quad
a_c=\frac{2gY'}{\pi\sigma^2}. \label{flaw}
\end{equation}
A longer crack lowers the energy by growing. With $Y'=362.7$ GPa,
\begin{equation}
a_c=\frac{5\times362.7}{\pi\times0.714^2}\ \mathrm{nm}\approx1.1\ \mu\mathrm{m}.
\end{equation}

The peak traction has dropped out of (\ref{flaw}), but it sets the limit of validity. In terms of $t_p$,
\begin{equation}
a_c=\frac1\pi\left(\frac{t_p}{\sigma}\right)^2\ell_c,\qquad \ell_c=\frac{2gY'}{t_p^2}=1.9\ \mathrm{nm}.
\end{equation}
The factor of 43 enters squared and turns a length of 2 nm into one of a micrometre. If $\sigma$ approached $t_p$, $a_c$ would shrink below $\ell_c$ to atomic size. There the sharp-crack picture fails and (\ref{peak}) takes over as the limit on strength.

\section{Beside a real film}

AlN films on silicon are known to crack at thicknesses of the order of a micrometre, and the flaw scale found here is of that order. The agreement should not be pressed. The full crack length $2a_c$ exceeds such a thickness, so the free surface and the substrate, both absent from the model, change the result by a factor that has not been calculated. Equation (\ref{flaw}) gives a length scale, not a permitted thickness.

The expansion difference is a rough input, and without growth stress $a_c$ varies as its inverse square: a value of $1.0\times10^{-6}$ K$^{-1}$ would give about 2.5 $\mu$m. The assumption of zero stress at growth can fail as well. Adding an assumed tensile growth stress of 0.5 GPa, with all else fixed, reduces $a_c$ to about 0.39 $\mu$m. If relaxation lowers the surface energy by an assumed 15\%, $a_c$ falls in proportion, to about 0.96 $\mu$m. The effect of the second in-plane tension on the cohesive curve has not been estimated.

Thermal motion at 300 K smears the cohesive curve. For a first estimate, treat one surface cell of area 0.155 nm$^2$ as a harmonic oscillator with spring constant $k=0.155\times1389=215$ N/m, the two sides each having the mass of two AlN units. With $\theta=\hbar\omega/k_BT=1.43$, the level sum is $1/[2\sinh(\theta/2)]$, and the mean energy is $k_BT(\theta/2)\coth(\theta/2)=1.165\,k_BT$. Half of it is potential energy, so the opening variance is $s_u^2=1.165\,k_BT/k$, with $s_u=4.7$ pm. For a Gaussian fluctuation $\xi$ in units of $l$, of variance $b^2=s_u^2/l^2$, one has $\langle e^{-\xi}\rangle=e^{b^2/2}$ and $\langle\xi e^{-\xi}\rangle=-b^2e^{b^2/2}$. At mean opening $Xl$,
\begin{equation}
\langle t\rangle=\frac{2g}{l}(X-b^2)\,e^{-X+b^2/2},
\end{equation}
whose maximum, at $X=1+b^2$, is $t_p\,e^{-b^2/2}$. The reduction is 0.3\%. This estimate uses the unloaded stiffness. At the peak the plane's own stiffness vanishes, so the fluctuation there is set by the surroundings, and in soft surroundings the reduction is larger than 0.3\%. The estimate describes smearing of the curve, not the rate at which a loaded crystal might nucleate a crack.

The remaining values are collected in the numerical output that follows.

\section*{Computed values}
\begin{verbatim}
INPUTS (rough typical values, AlN film on silicon)
surface energy g, each face: 2.5 J/m^2
decay length l: 0.06 nm
Young modulus: 340 GPa
Poisson ratio: 0.25
expansion difference: 1.5e-06 1/K
growth temperature: 1350 K
temperature of use: 300 K
lattice constant a: 0.311 nm
lattice constant c: 0.498 nm
COHESIVE CURVE
work of separation 2g: 5 J/m^2
peak traction, closed formula: 30.66 GPa
peak traction, from energy differences: 30.66 GPa
opening at peak, from energy differences: 0.06 nm
share of 2g spent at the peak: 0.2642
initial stiffness 2g/l^2: 1389 GPa/nm
m-plane repeat spacing s: 0.2693 nm
stiffness times spacing: 374.1 GPa
uniaxial-strain elastic constant C: 408 GPa
test chain, second/first spring: 0.1
test chain, K s / C: 0.8571
Morse peak, same 2g and stiffness: 29.46 GPa
sine-law peak, same 2g and stiffness: 58.93 GPa
body length above which separation jumps: 2.171 nm
THERMAL STRESS AND FLAWS
cooling interval: 1050 K
mismatch strain: 0.001575
biaxial modulus: 453.3 GPa
thermal film stress: 0.714 GPa
peak traction / film stress: 42.94
opening of perfect plane at film stress: 0.5185 pm
plane-strain modulus: 362.7 GPa
critical flaw half-length: 1132 nm
cohesive length Y' 2g / peak^2: 1.929 nm
NEGLECTED EFFECTS
assumed surface relaxation: 15 %
flaw half-length with relaxed faces: 962.4 nm
assumed tensile growth stress: 0.5 GPa
flaw half-length with growth stress: 391.6 nm
surface cell area: 0.1549 nm^2
cell spring constant: 215.1 N/m
oscillator quantum / kT: 1.431
quantum factor on the variance: 1.165
rms opening fluctuation: 4.737 pm
peak lowered by thermal motion: 0.3111 %
\end{verbatim}
